# Series Resonance of a Plasma Slab at the Tenth Radiofrequency Harmonic: verification in Python

```python
"""Series resonance of a cold plasma slab between two vacuum-like sheaths.

Result under test: f_s = f_p * sqrt(s / (s + d)), where
  f_p = electron plasma frequency, d = plasma thickness,
  s = total thickness of both sheaths, gap = s + d.
For d = 40 mm, s = 10 mm and density 1.14e15 m^-3 this frequency
is the tenth harmonic of 13.56 MHz.
Lengths are in metres and frequencies in Hz unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh, expm
from scipy.optimize import brentq, newton
from scipy.special import jn_zeros

e, m_e, eps0, c = const.e, const.m_e, const.epsilon_0, const.c
density = 1.14e15
bulk, sheath = 0.040, 0.010
gap = bulk + sheath
f_drive, harmonic = 13.56e6, 10

omega_p = np.sqrt(density * e**2 / (eps0 * m_e))
f_p = omega_p / (2 * np.pi)


def series_frequency(sheath_total, gap_total):
    return f_p * np.sqrt(sheath_total / gap_total)


f_s = series_frequency(sheath, gap)
omega_s = 2 * np.pi * f_s


def density_for(order):
    omega = 2 * np.pi * order * f_drive
    return eps0 * m_e * omega**2 * (1 + bulk / sheath) / e**2


# Shorted electrodes: P'' = wp^2 (D - P), with D the gap average of P.
# Eigenvalues are in units of omega_p**2 at the mean density.
def polarization_modes(relative_density):
    cells = len(relative_density)
    root = np.sqrt(relative_density)
    coupling = np.outer(root, root) * bulk / (cells * gap)
    return eigvalsh(np.diag(relative_density) - coupling)


uniform_modes = polarization_modes(np.ones(200))
f_matrix = f_p * np.sqrt(uniform_modes[0])
assert abs(f_matrix / f_s - 1) < 1e-10
assert np.allclose(uniform_modes[1:], 1, atol=1e-10)


# Electron sheets in uniform fixed ions, electrodes shorted.
def sheet_frequency(amplitude, count=100):
    rest = sheath / 2 + (np.arange(count) + 0.5) * bulk / count
    z = rest + amplitude
    velocity = np.zeros(count)
    charge = e * density * bulk / count
    dt = 1 / (1000 * f_p)

    def acceleration(position):
        rank = np.argsort(np.argsort(position))
        left_field = (charge * np.sum(gap - position)
                      - e * density * gap**2 / 2) / (eps0 * gap)
        field = left_field + (e * density * position
                              - charge * (rank + 0.5)) / eps0
        return -e * field / m_e

    crossings = []
    old = np.mean(z - rest)
    acc = acceleration(z)
    for step in range(1, 5000):
        velocity += 0.5 * dt * acc
        z = z + dt * velocity
        acc = acceleration(z)
        velocity += 0.5 * dt * acc
        new = np.mean(z - rest)
        if old * new < 0:
            crossings.append(dt * (step - 1 + old / (old - new)))
            if len(crossings) == 2:
                break
        old = new
    assert len(crossings) == 2
    return 0.5 / (crossings[1] - crossings[0])


small_amplitude, large_amplitude = 0.0005, 0.0045
f_small = sheet_frequency(small_amplitude)
f_large = sheet_frequency(large_amplitude)
# Tolerance covers time-step and crossing-interpolation errors.
assert abs(f_small / f_s - 1) < 1e-4
assert abs(f_large / f_s - 1) < 1e-4

# The stated density and the stated harmonic agree to its three digits.
n_required = density_for(harmonic)
assert f"{n_required:.2e}" == f"{density:.2e}"
assert abs(f_matrix / f_drive - harmonic) < 0.005

# Mean voltage scale of one sheath filled with uniform ions.
sheath_voltage = quad(lambda z: e * density * z / eps0, 0, sheath / 2)[0]
assert np.isclose(sheath_voltage,
                  e * density * (sheath / 2)**2 / (2 * eps0))

# Rough typical argon discharge used to size neglected effects.
pressure_mtorr, gas_kelvin, electron_ev = 5.0, 300.0, 3.0
rate_coefficient = 1e-13
radius, edge_ratio = 0.150, 0.35
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_kelvin)
nu = gas_density * rate_coefficient


# Complex zero of the layered impedance, frequency in units of omega_p.
def damped_impedance(w):
    epsilon = 1 - 1 / (w * (w - 1j * nu / omega_p))
    return sheath / gap + bulk / gap / epsilon


w_complex = newton(damped_impedance, 0.44 + 0.005j, tol=1e-12)
f_damped = np.sqrt(omega_s**2 - nu**2 / 4) / (2 * np.pi)
assert abs(w_complex.real * f_p / f_damped - 1) < 1e-8
assert abs(w_complex.imag * omega_p / (nu / 2) - 1) < 1e-6
quality = omega_s / nu
mean_speed = np.sqrt(8 * electron_ev * e / (np.pi * m_e))
transit_rate = mean_speed / bulk


# Parabolic density of unchanged mean; u runs from -1 to 1.
def profile(u):
    return (1 - (1 - edge_ratio) * u**2) / (1 - (1 - edge_ratio) / 3)


def profile_impedance(w):
    integral = quad(lambda u: 1 / (1 - profile(u) / w**2), 0, 1)[0]
    return sheath + bulk * integral


f_profile = f_p * brentq(profile_impedance, 0.1, f_s / f_p)
midpoints = -1 + (np.arange(600) + 0.5) * 2 / 600
f_profile_matrix = f_p * np.sqrt(polarization_modes(profile(midpoints))[0])
assert abs(f_profile_matrix / f_profile - 1) < 1e-4
n_profile = density * (harmonic * f_drive / f_profile)**2


# Finite disc, single-mode estimate: lowest radial mode whose axial
# field vanishes at every height of the edge. Zero total edge voltage
# alone is a weaker condition and mixes radial modes.
def disc_frequency(disc_radius, light_speed):
    k = jn_zeros(0, 1)[0] / disc_radius

    def condition(w):
        k0 = w * omega_p / light_speed
        epsilon = 1 - 1 / w**2
        a0 = np.sqrt(k**2 - k0**2)
        ap = np.sqrt(k**2 - epsilon * k0**2)
        return (a0 * np.tanh(a0 * sheath / 2)
                + ap / epsilon * np.tanh(ap * bulk / 2))

    return f_p * brentq(condition, 0.3, 0.55)


f_disc = disc_frequency(radius, c)


# Maxwell equations across the gap for (H, H'/epsilon);
# the tangential electric field vanishes at both electrodes.
def wall_field(w):
    k = jn_zeros(0, 1)[0] / radius
    k0 = w * omega_p / c

    def layer(epsilon, thickness):
        generator = np.array([[0, epsilon], [k**2 / epsilon - k0**2, 0]])
        return expm(generator * thickness)

    side = layer(1.0, sheath / 2)
    return (side @ layer(1 - 1 / w**2, bulk) @ side)[1, 0]


w_disc = f_disc / f_p
f_maxwell = f_p * brentq(wall_field, 0.95 * w_disc, 1.05 * w_disc)
assert abs(f_maxwell / f_disc - 1) < 1e-8
# Wide disc and very fast light: the quasistatic slab must return.
assert abs(disc_frequency(10 * radius, 1000 * c) / f_s - 1) < 5e-4

debye = np.sqrt(eps0 * electron_ev * e / (density * e**2))
f_debye_low = series_frequency(sheath - 2 * debye, gap)
f_debye_high = series_frequency(sheath + 2 * debye, gap)
swing = 0.002
f_swing_low = series_frequency(sheath - swing, gap)
f_swing_high = series_frequency(sheath + swing, gap)

# Mobile ions inside the plasma, sheath ions held fixed:
# two-species rigid motion with shorted electrodes.
argon_mass = 39.948 * const.atomic_mass
mass_ratio = m_e / argon_mass
two_species = np.array([[1, -1], [-mass_ratio, mass_ratio]])
ion_factor = max(np.linalg.eigvals(two_species).real)
assert abs(ion_factor - (1 + mass_ratio)) < 1e-12


def percent(frequency):
    return 100 * (frequency / f_s - 1)


print(f"Plasma thickness: {bulk*1e3:.1f} mm")
print(f"Total sheath thickness: {sheath*1e3:.1f} mm")
print(f"Electrode gap: {gap*1e3:.1f} mm")
print(f"Electron density: {density:.3e} m^-3")
print(f"Drive frequency: {f_drive/1e6:.2f} MHz")
print(f"Tenth harmonic: {harmonic*f_drive/1e6:.2f} MHz")
print(f"Plasma frequency: {f_p/1e6:.2f} MHz")
print(f"Ratio f_s/f_p: {f_s/f_p:.5f} (no unit)")
print(f"Permittivity at resonance: {1-(f_p/f_s)**2:.4f} (no unit)")
print(f"Series resonance, formula: {f_s/1e6:.3f} MHz")
print(f"Series resonance, matrix: {f_matrix/1e6:.3f} MHz")
print(f"Small sheet amplitude: {small_amplitude*1e3:.1f} mm")
print(f"Sheet frequency, small: {f_small/1e6:.3f} MHz")
print(f"Large sheet amplitude: {large_amplitude*1e3:.1f} mm")
print(f"Sheet frequency, large: {f_large/1e6:.3f} MHz")
print(f"Resonance / drive: {f_s/f_drive:.4f} (no unit)")
for order in (9, 10, 11):
    print(f"Density for harmonic {order}: {density_for(order):.4e} m^-3")
f_other = series_frequency(sheath, bulk)
print(f"If whole gap were 40 mm: {f_other/1e6:.2f} MHz")
print(f"That case / drive: {f_other/f_drive:.3f} (no unit)")
print(f"Uniform-ion sheath voltage: {sheath_voltage:.0f} V")
print(f"Argon pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_kelvin:.0f} K")
print(f"Electron temperature: {electron_ev:.1f} eV")
print(f"Collision coefficient: {rate_coefficient:.1e} m^3/s")
print(f"Gas density: {gas_density:.3e} m^-3")
print(f"Collision rate: {nu:.3e} s^-1")
print(f"Quality factor: {quality:.1f} (no unit)")
print(f"Collision shift, free oscillation: {percent(f_damped):.4f} %")
print(f"Electron transit rate: {transit_rate:.2e} s^-1")
print(f"Edge/centre density: {edge_ratio:.2f} (no unit)")
print(f"Resonance with profile: {f_profile/1e6:.2f} MHz")
print(f"Profile shift: {percent(f_profile):.2f} %")
print(f"Mean density to restore tenth: {n_profile:.3e} m^-3")
print(f"Electrode radius: {radius*1e3:.0f} mm")
print(f"Vacuum wavelength at f_s: {c/f_s*1e3:.0f} mm")
print(f"Finite-disc resonance, single mode: {f_disc/1e6:.2f} MHz")
print(f"Finite-disc shift, single mode: {percent(f_disc):.2f} %")
print(f"Debye length: {debye*1e3:.3f} mm")
print(f"Debye-edge low shift: {percent(f_debye_low):.2f} %")
print(f"Debye-edge high shift: {percent(f_debye_high):.2f} %")
print(f"Chosen total sheath swing: +/- {swing*1e3:.1f} mm")
print(f"Swing low resonance: {f_swing_low/1e6:.2f} MHz")
print(f"Swing high resonance: {f_swing_high/1e6:.2f} MHz")
print(f"Ion-motion shift, sheath ions fixed: {100*(np.sqrt(ion_factor)-1):.5f} %")
print(f"Harmonic spacing / f_s: {100*f_drive/f_s:.2f} %")
print("success")
```

Printed output:

```
Plasma thickness: 40.0 mm
Total sheath thickness: 10.0 mm
Electrode gap: 50.0 mm
Electron density: 1.140e+15 m^-3
Drive frequency: 13.56 MHz
Tenth harmonic: 135.60 MHz
Plasma frequency: 303.15 MHz
Ratio f_s/f_p: 0.44721 (no unit)
Permittivity at resonance: -4.0000 (no unit)
Series resonance, formula: 135.575 MHz
Series resonance, matrix: 135.575 MHz
Small sheet amplitude: 0.5 mm
Sheet frequency, small: 135.575 MHz
Large sheet amplitude: 4.5 mm
Sheet frequency, large: 135.575 MHz
Resonance / drive: 9.9981 (no unit)
Density for harmonic 9: 9.2374e+14 m^-3
Density for harmonic 10: 1.1404e+15 m^-3
Density for harmonic 11: 1.3799e+15 m^-3
If whole gap were 40 mm: 151.58 MHz
That case / drive: 11.178 (no unit)
Uniform-ion sheath voltage: 258 V
Argon pressure: 5.0 mTorr
Gas temperature: 300 K
Electron temperature: 3.0 eV
Collision coefficient: 1.0e-13 m^3/s
Gas density: 1.609e+20 m^-3
Collision rate: 1.609e+07 s^-1
Quality factor: 52.9 (no unit)
Collision shift, free oscillation: -0.0045 %
Electron transit rate: 2.90e+07 s^-1
Edge/centre density: 0.35 (no unit)
Resonance with profile: 128.33 MHz
Profile shift: -5.34 %
Mean density to restore tenth: 1.273e+15 m^-3
Electrode radius: 150 mm
Vacuum wavelength at f_s: 2211 mm
Finite-disc resonance, single mode: 129.45 MHz
Finite-disc shift, single mode: -4.52 %
Debye length: 0.381 mm
Debye-edge low shift: -3.89 %
Debye-edge high shift: 3.74 %
Chosen total sheath swing: +/- 2.0 mm
Swing low resonance: 121.26 MHz
Swing high resonance: 148.51 MHz
Ion-motion shift, sheath ions fixed: 0.00069 %
Harmonic spacing / f_s: 10.00 %
success
```
